**Limited and upwind transport of a precursor pulse**

The program tests a finite-volume scheme for a density $n$ carried at speed $u$ with axial dispersion $K$; $c=u\Delta t/\Delta x$ is the Courant number and $d=K\Delta t/\Delta x^2$ the diffusion number. On random non-negative data it asserts that the van Leer scheme conserves mass, creates no new extrema or negative densities beyond rounding, and does not increase total variation. It also asserts the upwind variance growth, the negative Lax–Wendroff density after one step, and, for 500 single-peaked pulses, that one van Leer step leaves no more variance than one upwind step. The radial dispersion factor $1/48$ is compared with an eigenvalue calculation, and the closed-form step response with quadrature. In the reactor example, the limited scheme's errors in the wafer trace and purge time must be below 0.35 of the upwind errors on both grids. The output gives a reference purge time of 89.5 ms; with 2 cm cells and $c=0.5$, upwind gives 108.9 ms and the limited scheme 91.3 ms. The upwind purge times agree within the asserted 3% with the reference formula when numerical diffusion is added to $K$. The remaining lines size effects outside the model, including valve motion, wall slip, uptake and desorption. The valve line centres the ramps on the nominal switching times and counts the purge from the nominal closing time. The tail shift holds for gas injected evenly over the cross-section; other injection patterns change it. The slip line takes its free path from the diffusion coefficient, which overstates the effect: the path that follows from the gas viscosity, about 0.010 cm, governs slip and shortens the purge by only about 0.3 ms.

## Check in Python

```python
"""
Result under test: a flux-limited finite-volume scheme carries steep precursor
pulses without negative densities and broadens them less than upwind differences.

n   density, in units of the injected density n0     u   mean gas speed
c   Courant number u*dt/dx (0 < c <= 1)              K   axial dispersion
d   diffusion number K*dt/dx^2 (d <= 1/2)            D   molecular diffusion
Face value: n_i + (1-c)/2 * phi(r_i) * (n_(i+1)-n_i), where r_i is the ratio of
the backward to the forward difference.  Van Leer limiter: phi = 2r/(1+r), r > 0.
Lengths in cm, times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, erfcx

rng = np.random.default_rng(7)


def correction(back, fwd, scheme):
    """phi(r) times the forward difference."""
    if scheme == "upwind":
        return np.zeros_like(fwd)
    if scheme == "lax-wendroff":
        return fwd
    product = back * fwd
    same_sign = product > 0
    total = np.where(same_sign, back + fwd, 1.0)
    harmonic = np.where(same_sign, 2 * product / total, 0.0)
    return 1.5 * harmonic if scheme == "too-large" else harmonic


def advect(n, c, scheme):
    """One periodic advection step in flux form."""
    fwd = np.roll(n, -1) - n
    back = n - np.roll(n, 1)
    face = n + 0.5 * (1 - c) * correction(back, fwd, scheme)
    return n - c * (face - np.roll(face, 1))


def diffuse(n, d):
    return n + d * (np.roll(n, 1) - 2 * n + np.roll(n, -1))


def variance(n):
    x = np.arange(n.size)
    mean = np.sum(x * n) / np.sum(n)
    return np.sum((x - mean) ** 2 * n) / np.sum(n)


# --- Positivity, local bounds, conservation and total variation --------------
for trial in range(3000):
    n = rng.random(40) ** 8 * (rng.random(40) > 0.3)
    c = rng.uniform(0.01, 1.0)
    new = advect(n, c, "van-leer")
    left = np.roll(n, 1)
    assert np.all(new >= np.minimum(n, left) - 1e-14)
    assert np.all(new <= np.maximum(n, left) + 1e-14)
    assert abs(new.sum() - n.sum()) < 1e-12
    tv_old = np.abs(n - left).sum()
    assert np.abs(new - np.roll(new, 1)).sum() <= tv_old + 1e-12
    assert diffuse(new, 0.5).min() >= -1e-14

# A limiter that reaches 3 instead of 2 draws density out of an empty cell
# when a small remnant stands between that cell and a full one.
remnant = np.array([1.0, 0.1, 0.0, 0.0, 0.0, 0.0])
bad_min = advect(remnant, 0.1, "too-large").min()
good_min = advect(remnant, 0.1, "van-leer").min()
assert bad_min < -1e-3
assert good_min >= -1e-15

# --- Unlimited scheme: negative density after one step -----------------------
c_test = 0.4
slug = np.zeros(800)
slug[300:330] = 1.0
lw_one_step = advect(slug, c_test, "lax-wendroff").min()
assert abs(lw_one_step + 0.5 * c_test * (1 - c_test)) < 1e-14

# --- Exact variance growth of the two linear schemes -------------------------
growth = {}
for scheme in ("upwind", "lax-wendroff", "van-leer"):
    n = slug.copy()
    for _ in range(200):
        n = advect(n, c_test, scheme)
    growth[scheme] = variance(n) - variance(slug)
numerical_diffusion_cells = 0.5 * (1 - c_test)
assert abs(growth["upwind"] - 2 * numerical_diffusion_cells * 200 * c_test) < 1e-7
assert abs(growth["lax-wendroff"]) < 1e-7
assert growth["van-leer"] < 0.5 * growth["upwind"]

# --- One-step variance, van Leer against upwind, on single-peaked pulses -----------------------
tested = 0
for _ in range(500):
    n = np.concatenate([np.zeros(5), np.sort(rng.random(12)), np.ones(15),
                        np.sort(rng.random(12))[::-1], np.zeros(5)])
    x = np.arange(n.size)
    c = rng.uniform(0.05, 0.95)
    centre = np.sum(x * n) / n.sum() + c
    slope, face_x = np.diff(n), x[:-1] + 0.5
    if np.all(slope[face_x < centre] >= 0) and np.all(slope[face_x > centre] <= 0):
        tested += 1
        limited = variance(advect(n, c, "van-leer"))
        assert limited <= variance(advect(n, c, "upwind")) + 1e-10
assert tested > 100


# --- Order of accuracy on a smooth pulse, one trip round a periodic box ------
def smooth_error(cells, scheme):
    x = (np.arange(cells) + 0.5) / cells
    start = np.exp(-0.5 * ((x - 0.5) / 0.1) ** 2)
    n = start.copy()
    for _ in range(int(round(cells / c_test))):
        n = advect(n, c_test, scheme)
    return np.abs(n - start).mean()


order = {s: np.log2(smooth_error(200, s) / smooth_error(400, s))
         for s in ("upwind", "van-leer")}
assert 0.7 < order["upwind"] < 1.1 and order["van-leer"] > 1.5


# --- Growth of the width of a sharp front with the number of steps -----------
def front_width(scheme, steps):
    n = np.zeros(1200)
    n[100:500] = 1.0
    for _ in range(steps):
        n = advect(n, c_test, scheme)
    start = 300 + int(c_test * steps)
    return np.sqrt(variance(-np.diff(n)[start:start + 400]))


widths = {s: (front_width(s, 200), front_width(s, 800))
          for s in ("upwind", "van-leer")}
exponent = {s: np.log(w[1] / w[0]) / np.log(4) for s, w in widths.items()}
assert abs(exponent["upwind"] - 0.5) < 0.01
assert exponent["van-leer"] < 0.42

# --- Radial flow and dispersion; radius, D and mean speed are one ------------
cells_r = 80
h = 1 / cells_r
edges = np.linspace(0, 1, cells_r + 1)
volume = 0.5 * np.diff(edges ** 2)
radial = np.zeros((cells_r, cells_r))
for j in range(cells_r - 1):
    link = edges[j + 1] / h
    radial[j, j] -= link / volume[j]
    radial[j, j + 1] += link / volume[j]
    radial[j + 1, j + 1] -= link / volume[j + 1]
    radial[j + 1, j] += link / volume[j + 1]


def flow_profile(slip):
    """Flow for unit pressure gradient and viscosity: mean, scaled profile."""
    operator = radial.copy()
    operator[-1, -1] -= 1 / ((h / 2 + slip) * volume[-1])
    speed = np.linalg.solve(operator, -np.ones(cells_r))
    mean = np.sum(volume * speed) / volume.sum()
    return mean, speed / mean, operator


def dispersion_factor(profile, k=0.05):
    values = np.linalg.eigvals(radial - 1j * k * np.diag(profile))
    return -values.real.max() / k ** 2


mean_noslip, profile_noslip, wall_operator = flow_profile(0.0)
factor_noslip = dispersion_factor(profile_noslip)
assert abs(mean_noslip - 1 / 8) < 1e-3
assert abs(factor_noslip * 48 - 1) < 0.01

# --- Reactor example: rough typical inputs -----------------------------------
pressure_torr, temperature = 1.0, 523.0
oxygen_torr = 0.1
radius, distance = 2.0, 50.0
speed, molecular_D = 1000.0, 400.0
pulse, valve_ramp = 0.020, 0.005
threshold, courant = 1e-4, 0.5
viscosity_poise = 2.7e-4
sites_per_cm2 = 1e15
taylor = speed ** 2 * radius ** 2 / (48 * molecular_D)
K_axial = molecular_D + taylor


def step_response(t, x, K):
    """Density at x > 0 after steady injection at x = 0 for a time t."""
    t = np.asarray(t, dtype=float)
    safe = np.where(t > 0, t, 1.0)
    root = np.sqrt(4 * K * safe)
    a_minus, a_plus = (x - speed * safe) / root, (x + speed * safe) / root
    value = 0.5 * (erfc(a_minus) - np.exp(-a_minus ** 2) * erfcx(a_plus))
    return np.where(t > 0, value, 0.0)


def pulse_response(t, x, K):
    return step_response(t, x, K) - step_response(np.asarray(t) - pulse, x, K)


def moving_gaussian(s):
    spread = 4 * K_axial * s
    return speed * np.exp(-(distance - speed * s) ** 2 / spread) / np.sqrt(np.pi * spread)


direct = quad(moving_gaussian, 0, 0.06, points=[0.03, 0.05], epsabs=1e-12)[0]
assert abs(direct - step_response(0.06, distance, K_axial)) < 1e-8


def purge_exact(K, response=pulse_response):
    root = brentq(lambda t: float(response(t, distance, K)) - threshold,
                  pulse + distance / speed, 0.4)
    return root - pulse


def simulate(dx, scheme):
    dt = courant * dx / speed
    d = K_axial * dt / dx ** 2
    assert courant <= 1 and d <= 0.5
    n = np.zeros(int(round(460 / dx)))
    tee = int(round(60 / dx))
    probe = tee + int(round(distance / dx))
    pulse_steps = int(round(pulse / dt))
    steps = int(round(0.18 / dt))
    trace, lowest = [0.0], 0.0
    for step in range(steps):
        dose = courant if step < pulse_steps else 0.0
        n[tee] += dose / 2
        n = diffuse(advect(n, courant, scheme), d)
        n[tee] += dose / 2
        trace.append(n[probe])
        lowest = min(lowest, n.min())
    return dt * np.arange(steps + 1), np.array(trace), lowest, d


def purge_from_trace(times, trace):
    last = np.where(trace > threshold)[0][-1]
    assert last + 1 < trace.size
    fraction = np.log(trace[last] / threshold) / np.log(trace[last] / trace[last + 1])
    return times[last] + fraction * (times[1] - times[0]) - pulse


fine_times = np.linspace(0.001, 0.18, 20001)
peak_exact = pulse_response(fine_times, distance, K_axial).max()
purge_ref = purge_exact(K_axial)
runs = {}
for dx in (2.0, 1.0):
    for scheme in ("upwind", "van-leer"):
        times, trace, lowest, d = simulate(dx, scheme)
        error = np.abs(trace - pulse_response(times, distance, K_axial)).max()
        runs[dx, scheme] = dict(peak=trace.max(), purge=purge_from_trace(times, trace),
                                error=error, lowest=lowest, d=d)
        assert lowest >= -1e-15
    up, lim = runs[dx, "upwind"], runs[dx, "van-leer"]
    assert lim["error"] < 0.35 * up["error"]
    assert abs(lim["purge"] - purge_ref) < 0.35 * abs(up["purge"] - purge_ref)
assert runs[1.0, "van-leer"]["error"] < runs[2.0, "van-leer"]["error"]
lw_lowest = simulate(2.0, "lax-wendroff")[2]
assert lw_lowest < -1e-4

D_num = {dx: 0.5 * speed * dx * (1 - courant) for dx in (2.0, 1.0)}
purge_predicted = {dx: purge_exact(K_axial + D_num[dx]) for dx in D_num}
for dx in D_num:
    assert abs(runs[dx, "upwind"]["purge"] / purge_predicted[dx] - 1) < 0.03
dx_one_percent = 2 * 0.01 * K_axial / (speed * (1 - courant))

# --- Sizes of neglected effects ----------------------------------------------
offsets = valve_ramp * ((np.arange(40) + 0.5) / 40 - 0.5)


def ramped_response(t, x, K):
    return np.mean(pulse_response(t - offsets, x, K))


purge_ramp = purge_exact(K_axial, ramped_response)

kT = const.k * temperature
thermal_speed = 100 * np.sqrt(8 * kT / (np.pi * 32 * const.atomic_mass))
free_path = 3 * molecular_D / thermal_speed
slip = free_path / radius
mean_slip, profile_slip, _ = flow_profile(slip)
assert abs(mean_slip - (1 + 4 * slip) / 8) < 1e-3
K_slip = molecular_D + (speed * radius) ** 2 / molecular_D * dispersion_factor(profile_slip)
purge_slip = purge_exact(K_slip)


# Far tail exp(kappa*x): full radial growth rate against the averaged model.
def log_n(t, x):
    return np.log(float(pulse_response(t, x, K_axial)))


t_end = purge_ref + pulse
kappa = (log_n(t_end, distance + 0.01) - log_n(t_end, distance - 0.01)) / 0.02
decay = -(log_n(t_end + 1e-5, distance) - log_n(t_end - 1e-5, distance)) / 2e-5
peclet = speed * radius / molecular_D
tail_matrix = radial - kappa * radius * peclet * np.diag(profile_noslip)
radial_rate = np.linalg.eigvals(tail_matrix).real.max() * molecular_D / radius ** 2
rate_difference = radial_rate - (-kappa * speed + taylor * kappa ** 2)
tail_shift = rate_difference * purge_ref / decay

radial_modes = np.sort(-np.linalg.eigvals(radial).real)
mixing_time = radius ** 2 / (molecular_D * radial_modes[1])
drop_dyn = viscosity_poise * speed * distance / (mean_noslip * radius ** 2)
drop_torr = drop_dyn / (10 * const.torr)
gas_density = pressure_torr * const.torr * 28 * const.atomic_mass / kT * 1e-3
wall_mode = np.min(-np.linalg.eigvals(wall_operator).real)
development = speed * radius ** 2 * gas_density / (viscosity_poise * wall_mode)
area = np.pi * radius ** 2
flow_sccm = 60 * speed * area * pressure_torr * const.torr / const.atm * 273.15 / temperature
n0 = oxygen_torr * const.torr / kT * 1e-6
dose = n0 * area * speed * pulse
wall_capacity = 0.5 * sites_per_cm2 * 2 * np.pi * radius * distance
desorption_rate = threshold * n0 * speed * area / wall_capacity
surge = oxygen_torr / pressure_torr

# --- Report ------------------------------------------------------------------
ms = 1e3
print(f"Scheme tests: Courant number {c_test}")
print(f"Lax-Wendroff minimum after one step: {lw_one_step:.4f} n0")
print(f"Profile 1, 0.1, 0, c=0.1, limiter up to 3: minimum {bad_min:.5f} n0")
print(f"Profile 1, 0.1, 0, c=0.1, van Leer: minimum {good_min:.2e} n0")
print(f"Variance growth in 200 steps, upwind: {growth['upwind']:.3f} cells^2")
print(f"Variance growth in 200 steps, van Leer: {growth['van-leer']:.3f} cells^2")
print(f"Single-peaked pulses in variance comparison: {tested}")
for s in ("upwind", "van-leer"):
    print(f"{s}: order of mean error on smooth pulse {order[s]:.2f}, front exponent {exponent[s]:.3f}")
    print(f"{s}: front width {widths[s][0]:.2f} (200), {widths[s][1]:.2f} (800 steps) cells")
print(f"Radial eigenproblem: dispersion factor {factor_noslip:.5f}, 1/48 = {1/48:.5f}")
print(f"Pressure {pressure_torr} Torr, O2 part {oxygen_torr} Torr, T {temperature} K")
print(f"Tube radius {radius} cm, tee to wafer {distance} cm")
print(f"Gas speed {speed:.0f} cm/s, carrier flow {flow_sccm:.0f} sccm")
print(f"Pulse {pulse*ms:.0f} ms, purge threshold {threshold:.0e} n0")
print(f"Molecular D {molecular_D:.0f}, Taylor part {taylor:.1f}, K {K_axial:.1f} cm2/s")
print(f"Reactor Courant number {courant}")
print(f"Reference: peak {peak_exact:.4f} n0, purge time {purge_ref*ms:.2f} ms")
for dx in (2.0, 1.0):
    print(f"dx {dx} cm: d {runs[dx,'upwind']['d']:.3f}, upwind D_num {D_num[dx]:.0f} cm2/s")
    for s in ("upwind", "van-leer"):
        r = runs[dx, s]
        print(f"  {s}: peak {r['peak']:.4f} n0, purge {r['purge']*ms:.2f} ms")
        print(f"    largest trace error {r['error']:.4f} n0, minimum {r['lowest']:.1e} n0")
        print(f"    purge error {100*(r['purge']/purge_ref-1):.2f} %")
    print(f"  upwind purge predicted with K+D_num: {purge_predicted[dx]*ms:.2f} ms")
print(f"Lax-Wendroff, dx 2 cm: minimum {lw_lowest:.4f} n0")
print(f"Upwind cell for D_num = 1 % of K: {dx_one_percent:.4f} cm")
print(f"Valve ramp {valve_ramp*ms:.0f} ms: purge change {(purge_ramp-purge_ref)*ms:.2f} ms")
print(f"Diffusion-based free path {free_path:.4f} cm; slip purge change {(purge_slip-purge_ref)*ms:.2f} ms")
print(f"Radial mixing time {mixing_time*ms:.2f} ms; tail purge shift {tail_shift*ms:.2f} ms")
print(f"Viscosity {viscosity_poise:.1e} poise: pressure drop {drop_torr:.4f} Torr")
print(f"Flow development length {development:.2f} cm")
print(f"Flow surge {100*surge:.0f} %, front advance up to {surge*pulse*ms:.1f} ms")
print(f"Injected density n0 {n0:.2e} cm^-3, dose {dose:.2e} O2 molecules")
print(f"Wall sites {sites_per_cm2:.0e} cm^-2, capacity {wall_capacity:.2e} O2 molecules")
print(f"Wall capacity / dose {wall_capacity/dose:.2f}")
print(f"Desorption rate that just reaches the threshold from a full wall: {desorption_rate:.2e} 1/s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Scheme tests: Courant number 0.4
Lax-Wendroff minimum after one step: -0.1200 n0
Profile 1, 0.1, 0, c=0.1, limiter up to 3: minimum -0.00215 n0
Profile 1, 0.1, 0, c=0.1, van Leer: minimum 0.00e+00 n0
Variance growth in 200 steps, upwind: 48.000 cells^2
Variance growth in 200 steps, van Leer: 4.753 cells^2
Single-peaked pulses in variance comparison: 500
upwind: order of mean error on smooth pulse 0.91, front exponent 0.500
upwind: front width 6.93 (200), 13.86 (800 steps) cells
van-leer: order of mean error on smooth pulse 2.09, front exponent 0.259
van-leer: front width 2.18 (200), 3.12 (800 steps) cells
Radial eigenproblem: dispersion factor 0.02083, 1/48 = 0.02083
Pressure 1.0 Torr, O2 part 0.1 Torr, T 523.0 K
Tube radius 2.0 cm, tee to wafer 50.0 cm
Gas speed 1000 cm/s, carrier flow 518 sccm
Pulse 20 ms, purge threshold 1e-04 n0
Molecular D 400, Taylor part 208.3, K 608.3 cm2/s
Reactor Courant number 0.5
Reference: peak 0.7993 n0, purge time 89.48 ms
dx 2.0 cm: d 0.152, upwind D_num 500 cm2/s
  upwind: peak 0.6574 n0, purge 108.92 ms
    largest trace error 0.1432 n0, minimum 0.0e+00 n0
    purge error 21.72 %
  van-leer: peak 0.7778 n0, purge 91.26 ms
    largest trace error 0.0209 n0, minimum 0.0e+00 n0
    purge error 1.98 %
  upwind purge predicted with K+D_num: 109.01 ms
dx 1.0 cm: d 0.304, upwind D_num 250 cm2/s
  upwind: peak 0.7187 n0, purge 99.45 ms
    largest trace error 0.0812 n0, minimum 0.0e+00 n0
    purge error 11.14 %
  van-leer: peak 0.7941 n0, purge 89.70 ms
    largest trace error 0.0067 n0, minimum 0.0e+00 n0
    purge error 0.24 %
  upwind purge predicted with K+D_num: 99.58 ms
Lax-Wendroff, dx 2 cm: minimum -0.0509 n0
Upwind cell for D_num = 1 % of K: 0.0243 cm
Valve ramp 5 ms: purge change 0.29 ms
Diffusion-based free path 0.0204 cm; slip purge change -0.68 ms
Radial mixing time 0.68 ms; tail purge shift -0.64 ms
Viscosity 2.7e-04 poise: pressure drop 0.0202 Torr
Flow development length 2.20 cm
Flow surge 10 %, front advance up to 2.0 ms
Injected density n0 1.85e+15 cm^-3, dose 4.64e+17 O2 molecules
Wall sites 1e+15 cm^-2, capacity 3.14e+17 O2 molecules
Wall capacity / dose 0.68
Desorption rate that just reaches the threshold from a full wall: 7.39e-03 1/s
ALL CHECKS PASSED
```
